# Automatic windowing for the integrated autocorrelation time: bias, variance and window choice

## The question behind an error bar

An auxiliary-field or path-integral simulation measures, say, an energy after every sweep through the field or the path. One sweep changes the configuration only partly, so successive measurements resemble each other, and \(N\) of them carry less information than \(N\) independent ones. The error bar of the average needs a number that says how much less. That number has to be estimated from the same correlated data. One way is to sum the measured correlations up to some lag. Where should the sum stop?

Let \(x_1,\dots,x_N\) be the measurements after equilibration, so that the series is stationary. Time is counted in sweeps. The autocovariance is \(C(t)=\langle x_i x_{i+t}\rangle-\langle x\rangle^2\), and \(\rho(t)=C(t)/C(0)\). Both are even in \(t\). The variance of the average \(\bar x\) is

\[
\mathrm{Var}(\bar x)=\frac1{N^2}\sum_{i,j=1}^{N}C(i-j)
=\frac{C(0)}{N}\Big[1+2\sum_{t=1}^{N-1}\Big(1-\frac tN\Big)\rho(t)\Big],
\]

because \(N-t\) pairs have \(j-i=t\), and as many have \(i-j=t\). Define the integrated autocorrelation time

\[
\tau=\frac12+\sum_{t=1}^{\infty}\rho(t).
\]

If \(\rho(t)\) and \(t\rho(t)\) are summable and \(\rho\) is negligible beyond lag \(N\), then

\[
\mathrm{Var}(\bar x)=\frac{C(0)}N\Big[2\tau-\frac2N\sum_{t\ge1}t\rho(t)\Big]\simeq\frac{2\tau\,C(0)}{N}.
\]

The run is worth \(N/(2\tau)\) independent measurements. Uncorrelated data have \(\tau=1/2\) in this convention.

The estimated autocovariance is

\[
\hat C(t)=\frac1{N-t}\sum_{i=1}^{N-t}(x_i-\bar x)(x_{i+t}-\bar x),\qquad \hat\rho(t)=\frac{\hat C(t)}{\hat C(0)} .
\]

Summing over all lags is no remedy. With \(\hat C(-t)=\hat C(t)\),

\[
\sum_{|t|<N}(N-|t|)\,\hat C(t)=\Big[\sum_i(x_i-\bar x)\Big]^2=0
\]

for any data, so the complete weighted sum would return a vanishing error bar. The sum has to be cut at a window \(W\):

\[
\hat\tau(W)=\frac12+\sum_{t=1}^{W}\hat\rho(t).
\]

## A case small enough for hand calculation

Take correlations that halve at each sweep, \(\rho(t)=2^{-|t|}\). Then \(\tau=\tfrac12+1=\tfrac32\). Let \(\tau_W\) denote the windowed sum with the true \(\rho\). The geometric series gives

\[
\tau_W=\frac12+\big(1-2^{-W}\big)=\frac32-2^{-W}.
\]

The truncation bias is \(-2^{-W}\), so a window of a few \(\tau\) is enough. Since \(\tau\) is unknown, let the data set the scale: choose a factor \(c\) and take the smallest \(W\) that satisfies

\[
W\ge c\,\hat\tau(W).
\]

This is the self-consistent window. With \(c=5\) and the true correlations, \(W=7\) fails, because \(5\tau_7=7.5-5/128\approx7.46\). The next value succeeds, because \(5\tau_8=7.5-5/256\approx7.48\). At \(W=8\) the bias is \(-1/256\), about \(0.3\%\) of \(\tau\).

A larger window would reduce this bias further, but every added lag also adds noise. To find how much, we need the covariance of the estimated correlations.

## The noise in the windowed sum

Assume that the series is Gaussian, and choose units with \(\langle x\rangle=0\) and \(C(0)=1\). To leading order in \(1/N\), edge effects and the subtraction of \(\bar x\) do not affect the variance, so \(\hat C(s)\) may be replaced by \(N^{-1}\sum_i x_ix_{i+s}\). For Gaussian variables a four-point average is the sum over pairings. Removing the disconnected one leaves, with \(m=j-i\),

\[
\mathrm{Cov}(x_ix_{i+s},x_jx_{j+t})=\rho(m)\rho(m+t-s)+\rho(m+t)\rho(m-s).
\]

Define \(G(u)=\sum_m\rho(m)\rho(m+u)\), summed over all integers \(m\). The double sum over \(i,j\) gives \(N\) times a sum over \(m\), hence

\[
N\,\mathrm{Cov}\big(\hat C(s),\hat C(t)\big)=G(t-s)+G(t+s).
\]

Write \(\hat\tau(W)=\hat\chi/\hat C(0)\), with \(\hat\chi=\tfrac12\sum_{|t|\le W}\hat C(t)\). For small fluctuations the ratio linearizes to

\[
\delta\hat\tau=\delta\hat\chi-\tau_W\,\delta\hat C(0).
\]

Three ingredients are needed. First,

\[
N\,\mathrm{Var}\,\hat\chi=\frac14\sum_{|s|,|t|\le W}\big[G(t-s)+G(t+s)\big]
=\frac12\sum_{|u|\le2W}(2W+1-|u|)\,G(u).
\]

The two terms contribute equally, since \(s\to-s\) exchanges them, and \(2W+1-|u|\) pairs have \(t-s=u\). Second, setting one lag to zero gives \(N\,\mathrm{Cov}(\hat\chi,\hat C(0))=\sum_{|u|\le W}G(u)\). Third, \(N\,\mathrm{Var}\,\hat C(0)=2G(0)\). Therefore

\[
\begin{aligned}
N\,\mathrm{Var}\,\hat\tau(W)={}&\frac12\sum_{|u|\le2W}(2W+1-|u|)G(u)\\
&-2\tau_W\sum_{|u|\le W}G(u)+2\tau_W^2G(0).
\end{aligned}
\]

When \(W\) exceeds the range of \(G\), the sums can be extended to all \(u\). Because \(\sum_uG(u)=\big(\sum_m\rho(m)\big)^2=4\tau^2\), the three terms become

\[
2(2W+1)\tau^2-\frac12\sum_u|u|G(u),\qquad -8\tau^3,\qquad 2\tau^2G(0),
\]

and collecting them gives

\[
\mathrm{Var}\,\hat\tau(W)\simeq\frac{4\tau^2}{N}\Big(W+\frac12-\delta\Big),
\]

\[
\delta=\frac{\tfrac12\sum_u|u|G(u)+8\tau^3-2\tau^2G(0)}{4\tau^2}.
\]

For \(W\gg\delta\) this reduces to the simple law \(2(2W+1)\tau^2/N\): variance proportional to window over run length. The growth has a plain origin. Far beyond the correlation time \(\hat\rho(t)\) is pure noise, and each new lag contributes the same amount of it.

For the halving correlations \(\delta\) can be found by hand. In \(G(u)\) with \(u\ge0\), the \(u+1\) values of \(m\) from \(-u\) to \(0\) each give \(2^{-u}\). The values outside give \(2^{-u}(\tfrac14+\tfrac1{16}+\dots)=2^{-u}/3\) on each side. Thus \(G(u)=2^{-u}(u+\tfrac53)\). With \(\sum_{u\ge1}u2^{-u}=2\) and \(\sum_{u\ge1}u^22^{-u}=6\),

\[
\frac12\sum_u|u|G(u)=6+\frac{10}3=\frac{28}3,\qquad
\delta=\frac{28/3+27-15/2}{9}\approx3.2 .
\]

At \(W=8\) the variance is about \(9(8.5-3.2)/N\approx48/N\), while the simple law gives \(9\times8.5/N\approx77/N\). The offset is not a small correction at this window.

The same holds for one slow exponential, \(\rho(t)=e^{-|t|/\tau}\) with \(\tau\gg1\). Replacing sums by integrals, the same division into regions gives \(G(u)=(u+\tau)e^{-u/\tau}\) for \(u\ge0\). Then \(G(0)=\tau\) and

\[
\frac12\sum_u|u|G(u)\simeq\int_0^\infty u(u+\tau)e^{-u/\tau}du=2\tau^3+\tau^3=3\tau^3,
\]

so \(\delta\simeq(3+8-2)\tau/4=9\tau/4\). At \(W=5\tau\) the large-window form puts the variance at about \(1-2.25/5=0.55\) of the simple law.

## A second bias, from the run mean

Subtracting \(\bar x\) instead of the unknown true mean shifts the autocovariance. With \(\langle x\rangle=0\),

\[
\langle(x_i-\bar x)(x_{i+t}-\bar x)\rangle=C(t)-\langle x_i\bar x\rangle-\langle x_{i+t}\bar x\rangle+\langle\bar x^2\rangle .
\]

Away from the ends of the run each of the last three averages is close to \(2\tau C(0)/N\). Two enter with a minus sign and one with a plus sign, so \(\hat C(t)\) is lowered by about \(2\tau C(0)/N\) at every lag well below \(N\). In \(\hat\chi\) there are \(2W+1\) lags with a prefactor \(\tfrac12\), which gives the shift

\[
-\frac{(2W+1)\tau}{N}.
\]

Normalizing by \(\hat C(0)\) adds terms that do not grow with \(W\); for non-negative \(\rho\) they are of order \(\tau^2/N\). The squared shift is of order \(W^2\tau^2/N^2\), smaller than the variance by a factor of order \(W/N\). Relative to \(\tau\), the shift is of order \(W/N\) and the standard deviation of order \(\sqrt{W/N}\), so both are small only if \(W\ll N\).

## Adding a weak slow mode

An observable can couple to several relaxation modes. A two-mode model shows what this does to the rule. A Gaussian autoregression \(y_{i+1}=ay_i+\sqrt{1-a^2}\,\eta_i\), with independent unit normal \(\eta_i\), has unit variance and autocovariance \(a^{|t|}\). Adding two independent ones with weights \(w_1+w_2=1\) in the variance gives

\[
\rho(t)=w_1a_1^{|t|}+w_2a_2^{|t|},\qquad
\tau_W-\tau=-\sum_{k=1}^{2}\frac{w_ka_k^{W+1}}{1-a_k}.
\]

Take \(a_1=0.8\), \(a_2=0.98\), \(w_1=0.9\), \(w_2=0.1\). Then

\[
\tau=\frac12+\frac{0.9\times0.8}{0.2}+\frac{0.1\times0.98}{0.02}=0.5+3.6+4.9=9.0 .
\]

The slow mode has a tenth of the variance but supplies more than half of \(\tau\). Its decay time is \(T=-1/\ln a_2=49.5\) sweeps.

Apply the rule with \(c=5\) to the true correlations. At \(W=33\), \(\tau_W=6.482\) and \(5\tau_W=32.41\), so the condition holds. One step earlier, \(\tau_{32}=\tau_{33}-\rho(33)=6.482-0.052=6.430\) and \(5\tau_{32}=32.15>32\), so it fails. The window closes at \(W^*=33\), before the slow mode has decayed, and \(\tau\) is underestimated by 2.518 sweeps, or 28% of its true value. The error bar of the mean is then too small by the factor \(\sqrt{6.482/9}=0.849\).

Compare the slow mode alone. In the continuum \(\tau_W=\tau(1-e^{-W/\tau})\), so \(x=W^*/\tau\) solves \(x=c(1-e^{-x})\), and the relative bias is \(-e^{-x}\). For \(c=5\) this gives \(x=4.965\) and \(-0.70\%\); the integer rule at \(a=0.98\) gives \(-0.69\%\). The slow mode by itself is harmless. The trouble comes from the fast mode, which makes \(\tau\) much shorter than \(T\), while the rule measures its window in units of \(\tau\).

## More data do not cure a fixed factor

Suppose \(\rho\) is positive and decreasing. The function \(g(W)=W-c\tau_W\) starts at \(g(0)=-c/2\), and its increments \(g(W)-g(W-1)=1-c\rho(W)\) grow with \(W\) towards 1. It therefore passes from negative to non-negative values once, and \(W^*\) is unique.

At each fixed \(W\) the variance falls as \(1/N\), so \(\hat\tau(W)\to\tau_W\). Only finitely many comparisons, those up to \(W^*\), decide the choice. Unless \(g(W^*)=0\), they all come out as with the true \(\rho\) once \(N\) is large enough. The estimate then converges to \(\tau_{W^*}\), not to \(\tau\).

A single run of \(4\times10^6\) sweeps gave \(\hat\tau=6.40\) at \(c=5\), still far below 9. It selected \(W=32\) rather than 33. The condition at \(W=32\) needs \(\hat\tau(32)\le6.400\), just 0.03 below the true \(\tau_{32}\). The standard deviation at this run length is also about 0.03 (the value 0.300 found below for \(N=40000\), divided by \(\sqrt{100}\)), so such an early stop is an ordinary fluctuation.

## The window also fluctuates

The variance formula holds for a window fixed in advance. An automatic window reacts to the data: an upward fluctuation of \(\hat\tau\) lengthens \(W\), which adds more positive correlation. Let \(\varepsilon\) be the error at fixed window, and treat \(W\) as continuous near \(W^*\). Then

\[
\delta\hat\tau=\varepsilon+\rho(W^*)\,\delta W,\qquad \delta W=c\,\delta\hat\tau,
\]

so that

\[
\delta\hat\tau=\frac{\varepsilon}{1-c\rho(W^*)} .
\]

The denominator is positive, because it is the increment of \(g\) at its upward crossing. This linear estimate requires a window that fluctuates by at least about one sweep, but not so far that \(\rho\) changes much; it also neglects the noise in \(\hat\rho(W^*)\) itself. If the window practically never moves, there is no amplification. In between, when it jumps only between two neighbouring values, the gain depends on how close the condition is to its threshold and can exceed the linear estimate.

## What simulated runs show

The formulas were tested on 1500 independent runs of the two-mode process with \(N=40000\). Results for fixed windows, in sweeps, are:

| \(W\) | mean, runs | mean, formula | std, runs | std, formula | std, simple law |
|---|---|---|---|---|---|
| 33 | 6.463 | 6.467 | 0.299 | 0.300 | 0.521 |
| 118 | 8.480 | 8.495 | 0.807 | 0.814 | 0.980 |
| 200 | 8.814 | 8.824 | 1.134 | 1.144 | 1.274 |

The formula for the mean contains both biases. At \(W=33\), for instance, it is \(6.482-67\times9/40000=6.467\). The formula for the standard deviation is the full finite-window expression. The large-window form would fail at \(W=33\): here \(\delta=39.4\) sweeps, so \(W+\tfrac12-\delta\) is negative. At \(W=200\) it works, giving \(\sqrt{324\times(200.5-39.4)/40000}=1.14\).

With the automatic choice at \(c=5\), the standard deviation of \(\hat\tau\) rises from 0.299 to 0.398, a factor of 1.33. The feedback formula predicts 1.35. The selected window has a standard deviation of 2.0 sweeps, as \(\delta W=5\,\delta\hat\tau\) requires. The truncation bias, 2.518, is about six times the scatter. A statistical error quoted for \(\hat\tau\) gives no hint of it.

## The best window

Let the slow mode dominate the tail, so that the truncation bias is \(-B_0e^{-W/T}\) with \(B_0=w_2a_2/(1-a_2)\). Neglecting the smaller bias from the run mean, the mean squared error is

\[
M(W)=B_0^2e^{-2W/T}+\frac{4\tau^2}{N}\Big(W+\frac12-\delta\Big).
\]

Setting \(dM/dW=0\) gives \((2B_0^2/T)\,e^{-2W/T}=4\tau^2/N\), hence

\[
W_{\rm opt}=\frac T2\ln\frac{NB_0^2}{2T\tau^2}.
\]

The offset \(\delta\) drops out because it does not depend on \(W\). The second derivative of \(M\) is positive, so this is a minimum. The result makes sense when the logarithm is large enough to put \(W_{\rm opt}\) in the assumed regime.

Here \(B_0=4.9\), and

\[
W_{\rm opt}=24.75\,\ln\frac{40000\times24.01}{2\times49.5\times81}=24.75\times4.79\approx118 .
\]

Direct minimization with the full variance and both modes gives 120, or 121 if the bias from the run mean is kept. A run a hundred times longer raises the formula to 232, against 233 directly. The optimum grows only logarithmically with \(N\), and its scale is set by \(T\); \(\tau\) and \(B_0\) enter only through the logarithm. The matching factor is \(c=W_{\rm opt}/\tau_W\approx14\) at \(N=40000\), and it must grow like \(\ln N\) to keep the balance.

With \(c=14\) the truncation bias falls to \(-0.434\) sweeps, 4.8% of \(\tau\), while the scatter grows to 0.925. The root-mean-square error of \(\hat\tau\) is 1.03 sweeps, compared with 2.57 for \(c=5\). A window fixed at 118 gives 0.96; the difference is the price of a fluctuating window. The minimum is shallow: the smallest simulated value, 0.957, lies at \(W=126\).

## The method in general

1. Discard the equilibration part. Compute \(\hat C(t)\) up to a maximum lag well below \(N\), then \(\hat\rho(t)\).
2. Accumulate \(\hat\tau(W)\), and stop at the first \(W\ge c\,\hat\tau(W)\). If no such \(W\) occurs up to the maximum lag, raise that lag. If it can no longer be raised while staying well below \(N\), the run is too short for this \(c\).
3. Repeat with larger \(c\), and inspect \(\hat\tau(W)\) beyond the chosen window. A rise that exceeds the noise signals a slow mode; the absence of such a rise does not exclude one, because in a short run the noise can hide it. Compare \(W\) with the slowest decay time seen in any observable; if that mode contributes appreciably to the observable at hand, \(W\) should be near \((T/2)\ln[NB_0^2/(2T\tau^2)]\), which was about \(2.4\,T\) in the example.
4. Optionally add \((2W+1)\hat\tau/N\) to compensate the leading bias from the run mean.
5. Quote \(\sqrt{2\hat\tau\,\hat C(0)/N}\) as the error of \(\bar x\). For the uncertainty of \(\hat\tau\), \(\hat\tau\sqrt{2(2W+1)/N}\) gives the scale. It omits the offset \(\delta\), the feedback of the window and the truncation bias.

The starting value \(c=5\) keeps the truncation bias small when \(\rho\) is a single positive exponential, \(a^{|t|}\) with \(0<a<1\): the two such cases above gave about \(0.3\%\) and \(0.7\%\) of \(\tau\). The run must also be long: the relative shift from the run mean, \((2W+1)/N\approx10\tau/N\), exceeds \(0.7\%\) unless \(N\) is above roughly \(1400\,\tau\). It is not enough that one mode dominates the variance: in the two-mode example the fast mode carries nine tenths of it, and \(c=5\) still misses 28% of \(\tau\). With several modes, no factor is safe without knowledge of \(T/\tau\).

Two assumptions deserve a check. If \(\rho\) changes sign, \(\tau_W\) need not rise steadily, and the uniqueness argument and the sign of the truncation bias are lost. The rule can then fail outright: for \(\rho(t)=(-0.7)^{|t|}\), \(\tau_1=-0.2\), so the window closes at \(W=1\) for any \(c\) with a negative estimate, while the true \(\tau\) is \(0.088\). If the data are not Gaussian, a connected four-point term can add to the covariance of the \(\hat C(t)\), and the variance formula may need correction. It does not always: for a linear autoregression driven by independent non-Gaussian noise with a finite fourth moment, the extra term is proportional to \(C(s)C(t)\) and cancels in the ratio \(\hat\chi/\hat C(0)\) at leading order. For a nonlinear observable it can be large: for \(x=y^2\), with \(y\) a Gaussian autoregression chosen so that \(\rho(t)=0.8^{|t|}\), the variance of \(\hat\tau(22)\) is about twice the Gaussian formula.

One failure cannot be repaired by any window. A mode that stays nearly constant during the whole run is absorbed into \(\bar x\) and disappears from \(\hat C(t)\). Independent runs from different starting configurations can expose it, through averages that disagree by more than their error bars.
The numerical output below lists the results for the two-mode process and for its slow mode alone.

## Computed results

```
fast, slow decay factor: 0.8, 0.98
fast, slow weight: 0.9, 0.1
slow exponential decay time T: 49.50 sweeps
true tau: 9.0000 sweeps
run length N: 40000 sweeps; independent runs: 1500
short series: N = 2000, W = 100 sweeps
  Var(mean)/C(0), exact matrix: 0.008868
  leading 2 tau/N: 0.009000
  mean-subtraction bias, exact matrix: -0.8988 sweeps
  mean-subtraction bias, formula: -0.9045 sweeps
variance offset delta, two modes: 39.41 sweeps
delta/tau, slow mode alone: 2.2499
slow mode alone, c=5: tau = 49.50, W* = 246 sweeps
  relative truncation bias: -0.687 %
  continuum x and -exp(-x): 4.9651, -0.698 %
N=40000: best W formula 118.4, direct 120 sweeps
N=4000000: best W formula 232.4, direct 233 sweeps
window factor suggested at N=40000: c = 14
fixed windows: mean (simulated, formula), std (simulated, formula,
  simple law sqrt(2(2W+1)/N) tau), all in sweeps
  W=33: 6.463, 6.467; 0.299, 0.300, 0.521
  W=118: 8.480, 8.495; 0.807, 0.814, 0.980
  W=200: 8.814, 8.824; 1.134, 1.144, 1.274
simulated rms error at best W: 0.960 sweeps
smallest simulated rms error: 0.957 sweeps at W = 126
automatic c=5: W* = 33, tau(W*) = 6.482 sweeps
  truncation bias: -2.518 sweeps, -28.0 %
  simulated W: mean 32.7, std 2.0 sweeps
  simulated tau: mean 6.459, std 0.398 sweeps
  simulated rms error: 2.572 sweeps
  scatter gain: simulated 1.332, formula 1.351
  error bar of mean / true one, from tau(W*): 0.849
automatic c=14: W* = 120, tau(W*) = 8.566 sweeps
  truncation bias: -0.434 sweeps, -4.8 %
  simulated W: mean 120.0, std 12.9 sweeps
  simulated tau: mean 8.538, std 0.925 sweeps
  simulated rms error: 1.034 sweeps
  scatter gain: simulated 1.135, formula 1.141
  error bar of mean / true one, from tau(W*): 0.976
one run of 4000000 sweeps, c=5: W = 32, tau = 6.397 sweeps
```
